\section*{Stark shift and overlap loss in a 10 nm GaAs well}

\section*{Question}

A GaAs layer of width $L$ confines one electron (charge $-e$, mass $m_e$) and one hole (charge $+e$, mass $m_h$) between impenetrable walls at $z=\pm L/2$. A uniform field $F$ points along $+z$. Here $e>0$, units are Gaussian, and $F$ is the field inside the layer, so no dielectric constant appears. Each carrier has a parabolic band, and the attraction between electron and hole is neglected. Energies are measured from the band edge at the mid-plane $z=0$. In this model the strength of the lowest interband transition is proportional to $M^2$, where $M=\int\psi_e\psi_h\,dz$ is the overlap of the two real, normalized ground states.

\begin{enumerate}
\item[(a)] Reduce the problem of either carrier to one dimensionless parameter.
\item[(b)] Find the leading shift of the ground level at weak field, with its numerical coefficient, and the mean displacement of the carrier.
\item[(c)] Find the leading loss of $M^2$ at weak field.
\item[(d)] Obtain the condition that fixes the level at any field.
\item[(e)] Find the strong-field limit of the shift, the leading effect of the far wall, and the fate of the overlap.
\item[(f)] Take $L=10$ nm, $m_e=0.07\,m_0$ and $m_h=0.35\,m_0$, where $m_0$ is the free-electron mass. These are rounded inputs of the size of the GaAs conduction-band mass and of the heavy-hole mass along a [001] growth axis. The heavy-hole mass depends on direction and is about $0.9\,m_0$ along [111]. Evaluate both shifts and the overlap at $100$ kV/cm, and state where each limit can be used.
\end{enumerate}

\section*{Answer (a): one parameter}

The force on the electron is $-eF$, so its potential energy is $+eFz$. That of the hole is $-eFz$. The reflection $z\to-z$ turns one problem into the other, apart from the mass. It is enough to solve
\begin{equation}
-\frac{\hbar^2}{2m}\frac{d^2\psi}{dz^2}+eFz\,\psi=E\psi,\qquad \psi(\pm L/2)=0,
\end{equation}
and to reflect the solution for the hole. With $x=z/L$ and $E=\varepsilon\hbar^2/(mL^2)$, division by $\hbar^2/(mL^2)$ gives
\begin{equation}
-\tfrac12\psi''+\lambda x\psi=\varepsilon\psi,\qquad \psi(\pm\tfrac12)=0,\qquad
\lambda=\frac{meFL^3}{\hbar^2}.
\end{equation}
The parameter $\lambda$ is the potential drop $eFL$ in units of the confinement scale $\hbar^2/(mL^2)$. At zero field the ground state is $\psi_0=\sqrt2\cos\pi x$ with $\varepsilon_0=\pi^2/2$, that is, $E_1=\pi^2\hbar^2/(2mL^2)$.

\section*{Answer (b): the quadratic regime}

Write $\psi=\psi_0+\lambda\varphi+\lambda^2\chi+\dots$ and $\varepsilon=\varepsilon_0+\lambda\varepsilon_1+\lambda^2\varepsilon_2+\dots$. The first-order energy is $\varepsilon_1=\langle\psi_0|x|\psi_0\rangle=0$, because the integrand is odd. The terms of order $\lambda$ then give
\begin{equation}
-\tfrac12\varphi''-\tfrac{\pi^2}{2}\varphi=-x\psi_0
\quad\Longrightarrow\quad
\varphi''+\pi^2\varphi=2\sqrt2\,x\cos\pi x .
\end{equation}
Try $\varphi=Ax\cos\pi x+Bx^2\sin\pi x+D\sin\pi x$. Since
\begin{align}
\left(\tfrac{d^2}{dx^2}+\pi^2\right)x\cos\pi x&=-2\pi\sin\pi x,\\
\left(\tfrac{d^2}{dx^2}+\pi^2\right)x^2\sin\pi x&=2\sin\pi x+4\pi x\cos\pi x,
\end{align}
we need $4\pi B=2\sqrt2$ and $2B-2\pi A=0$. Hence $B=\sqrt2/(2\pi)$ and $A=\sqrt2/(2\pi^2)$. At the walls $\cos\pi x=0$, so the boundary condition requires $D=-B/4$. Thus
\begin{equation}
\varphi=\frac{\sqrt2}{2\pi^2}\left[x\cos\pi x+\pi\left(x^2-\tfrac14\right)\sin\pi x\right].
\end{equation}
This function is odd and therefore orthogonal to $\psi_0$, as normalization to first order requires.

The terms of order $\lambda^2$ read $(H_0-\varepsilon_0)\chi+x\varphi=\varepsilon_2\psi_0$, where $H_0=-\frac12d^2/dx^2$. Projection on $\psi_0$ removes the term in $\chi$ and leaves $\varepsilon_2=\langle\psi_0|x|\varphi\rangle$. Two integrals are needed, both over $-\frac12<x<\frac12$. Integration by parts gives
\begin{equation}
\int x\sin2\pi x\,dx=\frac1{2\pi},\qquad
\int x^2\cos2\pi x\,dx=-\frac1\pi\int x\sin2\pi x\,dx=-\frac1{2\pi^2}.
\end{equation}
With $\cos^2\pi x=(1+\cos2\pi x)/2$ and $\int x^2dx=1/12$,
\begin{equation}
I_1=\int x^2\cos^2\pi x\,dx=\frac1{24}-\frac1{4\pi^2}.
\end{equation}
The polynomial $x(x^2-\frac14)$ vanishes at the walls, so another integration by parts has no boundary term:
\begin{equation}
I_2=\int x\left(x^2-\tfrac14\right)\sin2\pi x\,dx
=\frac1{2\pi}\int\left(3x^2-\tfrac14\right)\cos2\pi x\,dx=-\frac3{4\pi^3}.
\end{equation}
Since $\sin\pi x\cos\pi x=\frac12\sin2\pi x$,
\begin{equation}
\varepsilon_2=\frac1{\pi^2}\left(I_1+\frac\pi2I_2\right)
=\frac1{\pi^2}\left(\frac1{24}-\frac5{8\pi^2}\right)=-C,
\qquad C=\frac{15-\pi^2}{24\pi^4}=0.0021945 .
\end{equation}
Restoring the energy unit, $\lambda^2\hbar^2/(mL^2)=me^2F^2L^4/\hbar^2$, so
\begin{equation}
\Delta E\simeq-C\,\frac{m e^2F^2L^4}{\hbar^2}.
\end{equation}

The displacement follows from the same integral: $\langle x\rangle\simeq2\lambda\langle\psi_0|x|\varphi\rangle=-2C\lambda$. The electron moves by $-2C\lambda_eL$ and the hole by $+2C\lambda_hL$. The shift is half of $eF\langle z\rangle$, because half of the electrostatic gain is spent on the kinetic energy of the distorted state. A heavier carrier is easier to distort, which is why the mass stands in the numerator.

The admixture has norm $\lambda\|\varphi\|$, and this must be small. Part (c) gives $\|\varphi\|=0.0122$, so the condition is $\lambda\ll82$, which is much weaker than $\lambda\ll1$.

\section*{Answer (c): first loss of overlap}

For real normalized states, expanding the square gives the identity
\begin{equation}
\int(\psi_e-\psi_h)^2dx=2-2M
\quad\Longrightarrow\quad
M=1-\tfrac12\|\psi_e-\psi_h\|^2 .
\end{equation}
It avoids the second-order wavefunctions. The electron has $\psi_e=\psi_0+\lambda_e\varphi+\dots$, and the reflected hole state is $\psi_h=\psi_0-\lambda_h\varphi+\dots$. Their difference is $(\lambda_e+\lambda_h)\varphi$ to first order. The second-order functions are even and $\varphi$ is odd, so there is no cubic term in the squared norm. Hence
\begin{equation}
M^2\simeq1-S(\lambda_e+\lambda_h)^2,\qquad S=\int\varphi^2dx .
\end{equation}
Squaring $\varphi$ produces $I_1$, the cross term $2\pi\cdot\frac12I_2=-3/(4\pi^2)$, and
\begin{equation}
I_3=\pi^2\int\left(x^2-\tfrac14\right)^2\sin^2\pi x\,dx .
\end{equation}
For $I_3$ use $\sin^2\pi x=(1-\cos2\pi x)/2$ together with
\begin{align}
\int\left(x^2-\tfrac14\right)^2dx&=\frac1{80}-\frac1{24}+\frac1{16}=\frac1{30},\\
\int\left(x^2-\tfrac14\right)^2\cos2\pi x\,dx&=-\frac{4}{2\pi}I_2=\frac3{2\pi^4}.
\end{align}
This gives $I_3=\pi^2/60-3/(4\pi^2)$. Adding the three terms,
\begin{equation}
S=\frac1{2\pi^4}\left(\frac{\pi^2}{60}+\frac1{24}-\frac7{4\pi^2}\right)=1.481\times10^{-4},
\end{equation}
and in ordinary variables
\begin{equation}
M^2\simeq1-S\,\frac{(m_e+m_h)^2e^2F^2L^6}{\hbar^4}.
\end{equation}
The masses add because the carriers move in opposite directions. If they were equally charged and equally heavy, they would move together and the overlap would stay equal to one. At fixed field and masses, and as long as both weak-field laws hold, the loss grows as $L^6$ and the shift as $L^4$, so the loss per unit of shift grows as $L^2$.

\section*{Answer (d): the level at any field}

Measure the electron's position from the wall where its potential is lowest, $u=z+L/2$, and its energy from that corner, $W=E+eFL/2$. The equation becomes
\begin{equation}
-\frac{\hbar^2}{2m}\frac{d^2\psi}{du^2}+eFu\,\psi=W\psi .
\end{equation}
Choose a length $\ell$ for which the kinetic scale $\hbar^2/(2m\ell^2)$ equals the potential scale $eF\ell$:
\begin{equation}
\ell=\left(\frac{\hbar^2}{2meF}\right)^{1/3},\qquad
X=\frac L\ell=(2\lambda)^{1/3}.
\end{equation}
With $y=u/\ell$ and $s=W/(eF\ell)$, the equation is $d^2\psi/dy^2=(y-s)\psi$. Its general solution is a combination of $\mathrm{Ai}(y-s)$ and $\mathrm{Bi}(y-s)$. A nonzero combination that vanishes at both $y=0$ and $y=X$ exists if the determinant vanishes:
\begin{equation}
\mathrm{Ai}(-s)\,\mathrm{Bi}(X-s)-\mathrm{Bi}(-s)\,\mathrm{Ai}(X-s)=0 .
\end{equation}
The lowest root gives $E=eF\ell\,(s-X/2)$, and $\Delta E=E-E_1$. As a test, these levels were compared with diagonalization in a sine basis at six values of $\lambda$ from 1 to 450. They agree to within $10^{-6}$ in units of $\hbar^2/(mL^2)$.

\section*{Answer (e): the triangular limit}

\subsection*{Shift}
When $X$ is large, the far wall lies deep in the forbidden region. The solution must decay there, so $\mathrm{Bi}$ drops out and $\mathrm{Ai}(-s)=0$. The ground state has $s=a$, where $-a$ is the zero of $\mathrm{Ai}$ nearest the origin and $a=2.338$. Because $(eF\ell)^3=\hbar^2e^2F^2/(2m)$,
\begin{equation}
\Delta E\to a\left(\frac{\hbar^2e^2F^2}{2m}\right)^{1/3}-\frac{eFL}{2}-E_1 .
\end{equation}
The second term is the fall of the corner below the mid-plane. The first is the cost of confinement in the corner. It grows as $F^{2/3}$, so relative to the linear term it decreases only as $F^{-1/3}$.

\subsection*{The far wall}
Put $s=a+\delta$ with small $\delta$. Then $\mathrm{Ai}(-s)\simeq-\delta\,\mathrm{Ai}'(-a)$, and to leading order the condition of part (d) becomes
\begin{equation}
-\delta\,\mathrm{Ai}'(-a)\,\mathrm{Bi}(X-a)=\mathrm{Bi}(-a)\,\mathrm{Ai}(X-a).
\end{equation}
The Wronskian $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\,\mathrm{Bi}=1/\pi$, taken at $-a$, gives $\mathrm{Bi}(-a)=-1/[\pi\mathrm{Ai}'(-a)]$. Therefore
\begin{equation}
\delta\simeq\frac{\mathrm{Ai}(X-a)}{\pi[\mathrm{Ai}'(-a)]^2\,\mathrm{Bi}(X-a)}
\simeq\frac{e^{-\frac43(X-a)^{3/2}}}{2\pi[\mathrm{Ai}'(-a)]^2},
\end{equation}
where the last form uses the large-argument behaviour of the Airy functions. The correction is positive, since a second wall squeezes the state. At $\lambda=80$ the first form gives $2.219\times10^{-4}$, and diagonalization gives $2.221\times10^{-4}$. The limit requires more than a turning point $u=a\ell$ inside the well: the distance $L-a\ell$ must also be large enough, on the scale $\ell$, to make $\delta$ small.

\subsection*{Overlap}
With the far wall removed, $W=a(\hbar^2/2m)^{1/3}(eF)^{2/3}$. The derivative of an energy level with respect to $eF$ is the mean of $\partial H/\partial(eF)=u$, because the change of a normalized eigenstate does not contribute at first order. Hence
\begin{equation}
\langle u\rangle=\frac{dW}{d(eF)}=\frac23\,\frac{W}{eF}=\frac23\,a\ell .
\end{equation}
The electron sits at this distance from one wall, and the hole at the corresponding distance from the other. Their mean separation tends to $L-\frac23a(\ell_e+\ell_h)$.

The overlap tends to zero. To see this, let $P_e$ be the probability of finding the electron in the half of the well farther from its corner, and define $P_h$ likewise for the hole. Split $M$ into integrals over the two halves and apply the Cauchy--Schwarz inequality to each. In each half one of the carriers is far from its corner, and the norm of the other is at most one, so
\begin{equation}
|M|\le\sqrt{P_e}+\sqrt{P_h},\qquad P_i\le\frac{\langle u_i\rangle}{L/2},
\end{equation}
where $u_i$ is the distance of carrier $i$ from its own corner. The second inequality holds because every point of the far half contributes at least $L/2$ to the mean. Since $\langle u_i\rangle\propto F^{-1/3}$, both probabilities vanish at large $F$. This bound proves the limit but is not an estimate of $M$.

\section*{Answer (f): a 10 nm well}

\subsection*{Scales}
For $L=10$ nm the confinement scale $\hbar^2/(mL^2)$ is $10.886$ meV for the electron and $2.177$ meV for the hole. The zero-field levels are $53.72$ and $10.74$ meV. At $F=100$ kV/cm, which is $333.6$ statvolt/cm, the drop is $eFL=100$ meV, and
\begin{equation}
\lambda_e=\frac{100}{10.886}=9.186,\qquad \lambda_h=\frac{100}{2.177}=45.93 .
\end{equation}

\subsection*{Electron}
The quadratic law gives
\begin{equation}
\Delta E_e\simeq-0.0021945\times(9.186)^2\times10.886\ \text{meV}=-2.02\ \text{meV}.
\end{equation}
The Airy condition gives $-2.00$ meV, so the quadratic law is less than $1\%$ off. The triangular formula fails here: it gives $88.6-50.0-53.7=-15.1$ meV. The reason is visible in the lengths. With $\ell_e=3.79$ nm the turning point would lie at $a\ell_e=8.86$ nm, only $1.14$ nm from the far wall, which therefore cannot be ignored.

\subsection*{Hole}
The quadratic law gives $-10.08$ meV, while the Airy condition gives $-8.83$ meV. For the triangular formula $\ell_h=2.216$ nm and $a\ell_h=5.182$ nm. The field energy is $10$ meV per nm, so
\begin{equation}
\Delta E_h\simeq51.82-50.00-10.74=-8.92\ \text{meV},
\end{equation}
about $1\%$ too large in size. At the same field, then, the electron is in the quadratic regime and the hole is close to the triangular one. The cause is the factor of five between their masses, and hence between their values of $\lambda$.

\subsection*{Transition energy}
The shift of the electron--hole transition is the sum
\begin{equation}
\Delta E_e+\Delta E_h=-2.00-8.83=-10.83\ \text{meV}=-1.736\times10^{-14}\ \text{erg},
\end{equation}
a red shift. The separate shifts depend on the choice of the mid-plane as the origin of potential. Their sum does not, because a constant added to the electron's potential energy is subtracted from that of the hole.

\subsection*{Overlap}
The mean positions are $-0.40$ nm for the electron and $+1.58$ nm for the hole, a separation of $1.98$ nm. The full calculation gives $M^2=0.71$, so $29\%$ of the zero-field transition strength is lost. The weak-field law gives
\begin{equation}
M^2\simeq1-1.481\times10^{-4}\times(9.19+45.93)^2=0.55,
\end{equation}
which overstates the loss. The relevant parameter, $\sqrt S(\lambda_e+\lambda_h)=0.67$, is no longer small. At $10$ kV/cm the law and the full result agree at $0.9955$. At $200$ kV/cm the law gives a negative $M^2$, which is impossible, while the full value is $0.39$. For these masses and this width the law overstates the loss by $10\%$ at about $42$ kV/cm.

\subsection*{Range of the two limits}
The size of the shift is overestimated by $10\%$ of its full value at $\lambda=37.6$ in the quadratic law and at $\lambda=29.3$ in the triangular formula. Since $eFL=\lambda\hbar^2/(mL^2)$, these values correspond to the following fields:

\begin{center}
\begin{tabular}{lcc}
 & quadratic & triangular \\
electron & 410 kV/cm & 319 kV/cm \\
hole & 82 kV/cm & 64 kV/cm
\end{tabular}
\end{center}

At the fields computed, the quadratic law improves below its entry and the triangular formula improves above its own. Between the two entries either limit serves at roughly the $10\%$ level. These ranges belong to the hard-wall model. The electron entries are of the order of the breakdown field of bulk GaAs, a few hundred kV/cm, and there the level lies $194$ and $228$ meV above the corner, close to the conduction-band offset of about $240$ meV of an Al$_{0.3}$Ga$_{0.7}$As barrier. For fixed masses these fields scale as $L^{-3}$, so in a $20$ nm well they would be eight times smaller.

At $1000$ kV/cm both carriers follow the triangular formula closely, with shifts of $-142.4$ and $-270.2$ meV. Their sum, $-412.6$ meV, is still far from $-eFL=-1000$ meV, because the corner confinement energies decrease so slowly relative to the drop. The squared overlap is then $0.0038$. The numerical output lists the intermediate fields.

\subsection*{What the model leaves out}
Real barriers are finite. The states then extend into them, and in a field a carrier can tunnel out, so that the level acquires a width. The effect is large, because the well acts as a wider one. With barriers of $243$ and $131$ meV and barrier masses $0.092\,m_0$ and $0.38\,m_0$, values of the size of Al$_{0.3}$Ga$_{0.7}$As, the shifts at $100$ kV/cm become about $-6.8$ and $-15.9$ meV, twice the hard-wall sum, and $M^2$ falls to about $0.39$. The model also omits the electron--hole attraction, nonparabolic bands and the mixing of valence bands. Between hard walls at $100$ kV/cm, a nonparabolicity of $0.64$ eV$^{-1}$ enlarges the electron shift by about $15\%$. A simple variational exciton loses somewhat less than $1$ meV of binding, which reduces the red shift, and its strength falls to about $0.62$ of the zero-field value rather than $0.71$. The highest fields illustrate the mathematical limit and are not suggested operating conditions: at $1000$ kV/cm the levels lie $411$ and $241$ meV above their corners, higher than such barriers. The digits quoted above serve to compare formulas within the model and do not express its accuracy for a real GaAs layer.

\section*{Calculated quantities}
\begin{verbatim}
well width L = 10.0 nm
masses: electron 0.07, hole 0.35 (free-electron masses)
C = 0.0021945, from diagonalization 0.0021945
S = 1.48077e-04, from diagonalization 1.48066e-04
a = 2.33811, Ai'(-a) = 0.70121
far-wall term at lam=80: formula 2.2192e-04, numeric 2.2209e-04
quadratic shift 10% too large at lam = 37.62
triangular shift 10% too large at lam = 29.27
electron: hbar^2/(m L^2) = 10.886 meV, E1 = 53.719 meV
electron: 10% fields, quadratic 409.6, triangular 318.6 kV/cm
hole: hbar^2/(m L^2) = 2.177 meV, E1 = 10.744 meV
hole: 10% fields, quadratic 81.9, triangular 63.7 kV/cm
electron shifts in meV: F (kV/cm), lam, full, quadratic, triangular
     10    0.919     -0.020     -0.020    -39.629
     50    4.593     -0.503     -0.504    -22.899
    100    9.186     -2.002     -2.016    -15.111
    200   18.373     -7.857     -8.064    -13.062
    500   45.932    -44.158    -50.399    -44.627
   1000   91.864   -142.421   -201.598   -142.437
hole shifts in meV: F (kV/cm), lam, full, quadratic, triangular
     10    4.593     -0.101     -0.101     -4.580
     50   22.966     -2.422     -2.520     -3.100
    100   45.932     -8.832    -10.080     -8.925
    200   91.864    -28.484    -40.320    -28.487
    500  229.660   -109.226   -251.997   -109.226
   1000  459.320   -270.225  -1007.988   -270.225
F (kV/cm), transition shift (meV), M^2, weak-field M^2 formula
     10     -0.121  9.955e-01     0.9955
     50     -2.925  9.015e-01     0.8875
    100    -10.834  7.075e-01     0.5501
    200    -36.341  3.892e-01    -0.7994
    500   -153.384  6.244e-02   -10.2465
   1000   -412.646  3.828e-03   -43.9862
at 100 kV/cm: e F L = 100.0 meV
electron: mean z = -0.398 nm, ell = 3.790 nm, a*ell = 8.861 nm
hole: mean z = 1.581 nm, ell = 2.216 nm, a*ell = 5.182 nm
transition shift = -10.834 meV = -1.7358e-14 erg
field = 333.56 statvolt/cm
\end{verbatim}
